# Counting the divergences of QED and what symmetry removes

Before a loop correction in quantum electrodynamics is computed, one must decide which amplitudes need a counterterm, how many measured constants will fix the counterterms, and which symmetries the cutoff must respect. Power counting gives the first list of suspects. Symmetry then shortens it and weakens most of the remaining divergences, though not all of them.

Let $-e$ be the electron charge, $\kappa=mc/\hbar$, and let momenta be wave numbers. In Gaussian units the action divided by $\hbar$ contains the photon term $F^2/(16\pi\hbar c)$ and a coupling of size $e/(\hbar c)$. A photon line therefore carries $4\pi\hbar c/k^2$ in Feynman gauge, and with its two vertices it contributes

$$
g^2=4\pi\hbar c\left(\frac{e}{\hbar c}\right)^2=4\pi\alpha,\qquad \alpha=\frac{e^2}{\hbar c}.
$$

We rescale the photon field so that its line is $1/k^2$ and a vertex is $-ig\gamma_\mu$; the sign of $g$ drops out below. After rotation to Euclidean momenta, $\{\gamma_\mu,\gamma_\nu\}=2\delta_{\mu\nu}$ and the electron line is

$$
S(k)=\frac{1}{i\not k+\kappa}=\frac{-i\not k+\kappa}{k^2+\kappa^2}.
$$

Consider a connected diagram with $V$ vertices, $L\ge1$ loops, $I_e$ and $I_\gamma$ internal lines, and $E_e$ and $E_\gamma$ external lines. Let it be one-particle irreducible: cutting one internal line does not disconnect it. Every internal line then carries loop momentum. If all loop momenta grow together like $\Lambda$, each integration gives $\Lambda^4$, each electron line $\Lambda^{-1}$ and each photon line $\Lambda^{-2}$, so the integral scales as $\Lambda^D$ with

$$
D=4L-I_e-2I_\gamma .
$$

There is one momentum per internal line and one conservation law per vertex, but one combination of these laws fixes only the external momenta. Hence $L=I_e+I_\gamma-V+1$. Each vertex has two electron ends and one photon end. An internal line uses two ends and an external line one:

$$
2V=2I_e+E_e,\qquad V=2I_\gamma+E_\gamma .
$$

Substituting first $L$, then $I_e=V-E_e/2$ and $2I_\gamma=V-E_\gamma$, we find

$$
\begin{aligned}
D&=4+3I_e+2I_\gamma-4V\\
&=4+3V-\tfrac32E_e+V-E_\gamma-4V\\
&=4-\tfrac32E_e-E_\gamma .
\end{aligned}
$$

The number of vertices cancels because $\alpha$ is dimensionless. A coupling with one more power of momentum at each vertex would add $V$ to $D$, and higher orders would then diverge in ever more amplitudes.

Since $E_e$ is even, $D\ge0$ leaves seven classes. They are the primitively divergent amplitudes, written here as $(E_e,E_\gamma)$:

- $(0,0)$, vacuum amplitude: $D=4$.
- $(0,1)$, one photon: $D=3$.
- $(0,2)$, photon self-energy: $D=2$.
- $(0,3)$, three photons: $D=1$.
- $(0,4)$, four photons: $D=0$.
- $(2,0)$, electron self-energy: $D=1$.
- $(2,1)$, vertex: $D=0$.

With four external electron lines, $D$ is already at most $-2$. Here $D=0$ means a possible logarithm, since $\int dk/k=\ln k$.

The degree is called superficial for two reasons. A diagram with $D<0$ may contain a divergent subdiagram; convergence is guaranteed when the degree is negative for the diagram and for every subdiagram as well. That convergence theorem is taken as an input here for more than one loop. Conversely, the leading terms may cancel. Differentiating a propagator with respect to an external momentum or $\kappa$ lowers its power of $k$ by one. A one-loop integral differentiated $D+1$ times therefore converges, so its divergent part is a polynomial of total degree at most $D$ in external momenta and $\kappa$. Each such factor that a symmetry demands uses up one power of $\Lambda$. At higher order the same reasoning applies after the subdivergences have been subtracted, and "logarithmic" then includes powers of logarithms.

The vacuum amplitude has no external line on which these symmetries could act. It keeps $D=4$, but it is a common factor of all amplitudes and cancels when they are divided by the vacuum-to-vacuum amplitude.

Charge conjugation removes the one- and three-photon amplitudes. The matrices $-\gamma_\mu^T$ obey the same algebra as $\gamma_\mu$, so there is a matrix $C$ with $C\gamma_\mu C^{-1}=-\gamma_\mu^T$, and consequently $CS(k)C^{-1}=S(-k)^T$. Inserting $C^{-1}C$ between all factors of a loop with $n$ photons, and using $\operatorname{tr}M^T=\operatorname{tr}M$, gives

$$
\operatorname{tr}[\gamma_nS(k_n)\cdots\gamma_1S(k_1)]
=(-1)^n\operatorname{tr}[S(-k_1)\gamma_1\cdots S(-k_n)\gamma_n].
$$

The right side is the loop traversed in the opposite direction at opposite momentum. For $n=3$ the two directions are distinct diagrams, and they cancel after $k\to-k$. For $n=1$ they are the same diagram, which equals minus itself. With internal photons, reversing all closed electron loops gives $(-1)^V=(-1)^{E_\gamma}$, because $V-E_\gamma=2I_\gamma$ is even. The cancellation therefore persists at higher order, provided the regulator respects charge conjugation.

For two photons the relevant symmetry is gauge invariance. A closed electron loop has a factor $-1$, so the one-loop contribution is

$$
X_{\mu\nu}(q)=g^2\int\!\frac{d^4k}{(2\pi)^4}\operatorname{tr}[\gamma_\mu S(k+q)\gamma_\nu S(k)],
$$

and the inverse photon propagator becomes $q^2\delta_{\mu\nu}-X_{\mu\nu}$. Differentiating $SS^{-1}=1$ gives $\partial_\mu S=-iS\gamma_\mu S$, or $S\gamma_\mu S=i\partial_\mu S$. At $q=0$ the integrand is thus a total derivative:

$$
\operatorname{tr}[\gamma_\mu S\gamma_\nu S]
=i\partial_\nu\operatorname{tr}[\gamma_\mu S]
=4\,\partial_\nu\frac{k_\mu}{k^2+\kappa^2}.
$$

In a ball of radius $\Lambda$, Gauss's theorem leaves the surface. The unit 3-sphere has area $2\pi^2$, and the average of $n_\mu n_\nu$ over it is $\delta_{\mu\nu}/4$. Therefore

$$
\frac{X_{\mu\nu}(0)}{g^2}
=\frac{4}{16\pi^4}\,\frac{2\pi^2\Lambda^4}{4(\Lambda^2+\kappa^2)}\delta_{\mu\nu}
=\frac{\Lambda^4}{8\pi^2(\Lambda^2+\kappa^2)}\delta_{\mu\nu}.
$$

This quadratic divergence would act as a photon mass term, which gauge invariance forbids. The sharp cutoff caused it. Pauli–Villars regularization adds loops of masses $M_i$ (as wave numbers) with weights $c_i$. Since

$$
\frac{\Lambda^4}{\Lambda^2+M^2}=\Lambda^2-M^2+\frac{M^4}{\Lambda^2+M^2},
$$

the conditions $1+\sum c_i=0$ and $\kappa^2+\sum c_iM_i^2=0$ remove the surface term as the ball grows; the $M_i$ then play the role of the cutoff. For $M_i=10\kappa$ and $20\kappa$ the weights are $-1.33$ and $0.33$. At $\Lambda=10^4\kappa$ they reduce $X_{11}(0)/g^2$ from $1.27\times10^6\kappa^2$ to $5\times10^{-6}\kappa^2$.

At nonzero $q$, the identity $i\not q=S^{-1}(k+q)-S^{-1}(k)$ gives

$$
S(k+q)\,i\not q\,S(k)=S(k)-S(k+q).
$$

Contracting $X_{\mu\nu}$ with $q_\nu$ thus produces two integrals that differ by a shift of $k$, and they cancel once the regulator allows the shift. The divergent polynomial can contain $\delta_{\mu\nu}$ times a constant, $q^2\delta_{\mu\nu}$ and $q_\mu q_\nu$. The contraction vanishes only for the combination $q^2\delta_{\mu\nu}-q_\mu q_\nu$. Two powers of momentum have been taken outside, so $2$ becomes $0$.

The coefficient follows from the trace over $\mu=\nu$. At large $k$ the mass may be dropped. With $k'=k+q$, $\gamma_\mu\not k'\gamma_\mu=-2\not k'$ and $2k\cdot k'=k^2+k'^2-q^2$,

$$
-\operatorname{tr}[\gamma_\mu S(k')\gamma_\mu S(k)]
\to-\frac{8k\cdot k'}{k^2k'^2}
=-\frac4{k'^2}-\frac4{k^2}+\frac{4q^2}{k^2k'^2}.
$$

The first two terms give no logarithm at order $q^2$: the second is independent of $q$, and the angular average of the $q^2$ term of $1/(k+q)^2$ is $(q^2/8)\,\partial^2(1/k^2)=0$ in four dimensions. For the third we need

$$
\int\!\frac{d^4k}{(2\pi)^4}\frac1{k^4}
=\frac1{8\pi^2}\int\frac{dk}{k}
\to\frac{\ln\Lambda^2}{16\pi^2}.
$$

The trace of $q^2\delta_{\mu\nu}-q_\mu q_\nu$ is $3q^2$, so its coefficient in $-X_{\mu\nu}$ is $g^2\cdot4/(3\cdot16\pi^2)=\alpha/(3\pi)$:

$$
-X_{\mu\nu}\to\frac{\alpha}{3\pi}\ln\Lambda^2\,(q^2\delta_{\mu\nu}-q_\mu q_\nu).
$$

Finite terms supply the scale that makes the logarithm's argument dimensionless.

Four photons can be attached to a loop in six cyclic orders. Each order can diverge logarithmically. For polarizations along axes $1,1,2,2$, the coefficients of $\ln\Lambda^2$, taken for the integrated trace in units of $1/(16\pi^2)$, with the common factor $(-1)(-ig)^4=-g^4$ left out, are $4/3$ for four orders and $-8/3$ for two, so they sum to zero. The reason is again a total derivative. Three derivatives of $S$ insert three zero-momentum photons in all orders, with a factor $(-i)^3=i$, so

$$
\sum_{\text{orders}}\operatorname{tr}[\gamma_\mu S\gamma_\nu S\gamma_\rho S\gamma_\sigma S]
=-i\,\partial_\nu\partial_\rho\partial_\sigma\operatorname{tr}[\gamma_\mu S]
=-4\,\partial_\nu\partial_\rho\partial_\sigma\frac{k_\mu}{k^2+\kappa^2}.
$$

The surface value falls as $\Lambda^{-3}$ while the area grows as $\Lambda^3$. A sharp cutoff thus leaves a finite constant but no logarithm. The constant is independent of the mass, so $1+\sum c_i=0$ removes it.

Gauge invariance says more. Keep three photons in a fixed cyclic order and insert $i\not q_1$ in each of the three gaps. By the difference identity, neighbouring insertions cancel in pairs, leaving two loops that differ by $k\to k+q_1$. Hence the regulated amplitude $T$ obeys $q_{1\mu}T_{\mu\nu\rho\sigma}=0$. Taking $q_1,q_2,q_3$ as independent and differentiating with respect to $q_{1\lambda}$,

$$
T_{\lambda\nu\rho\sigma}=-q_{1\mu}\frac{\partial T_{\mu\nu\rho\sigma}}{\partial q_{1\lambda}} .
$$

For $\kappa>0$ the one-loop amplitude has a power series at small momenta, so $T$ vanishes at $q_1=0$, and likewise at $q_2=0$ and at $q_3=0$. Every term therefore contains at least three momentum factors. An odd number cannot form a Lorentz tensor with four indices, so there are at least four. The effective degree is $0-4=-4$, and the scattering of light by light needs no counterterm.

In the electron self-energy, $\Sigma$ is defined by the inverse propagator $i\not p+\kappa+\Sigma$. The two vertices give $-(-ig)^2=g^2$, and $\gamma_a\gamma_a=4$, $\gamma_a\not k\gamma_a=-2\not k$, so

$$
\Sigma=g^2\!\int\!\frac{d^4k}{(2\pi)^4}
\frac{2i(\not k+\not p)+4\kappa}{k^2[(k+p)^2+\kappa^2]} .
$$

The linearly divergent term $2i\not k/k^4$ is odd and averages to zero. At the next order, $(k+p)^{-2}\simeq k^{-2}-2k\cdot p\,k^{-4}$, and averaging $k_\mu k_\nu\to k^2\delta_{\mu\nu}/4$ leaves $(2i\not p-i\not p+4\kappa)/k^4$. Thus

$$
\Sigma\to\frac{\alpha}{4\pi}\ln\Lambda^2\,(i\not p+4\kappa).
$$

Oddness disposes of the $\not k$ term, but power counting would also allow a mass shift $\Lambda\times1$. Chiral symmetry forbids it. At $\kappa=0$ an open electron line with $n$ vertices has $n-1$ propagators, hence an odd number of gamma matrices, and cannot produce the unit matrix. A mass shift must contain a factor $\kappa$, which lowers $1$ to $0$.

To see that chirality matters, let $\kappa=0$ but put a mass function $M(k)=k^2/\Lambda$ in the propagator. With the vertices left unchanged this is an illustration, not a complete gauge-invariant regulator. At $p=0$ the shift is

$$
g^2\!\int_0^\Lambda\!\frac{k^3dk}{8\pi^2}\frac{4M}{k^2(k^2+M^2)}
=\frac{g^2}{2\pi^2\Lambda}\int_0^\Lambda\!\frac{k\,dk}{1+k^2/\Lambda^2}
=\frac{\alpha\ln2}{\pi}\Lambda ,
$$

and the linear divergence has returned.

Among the amplitudes with external lines, the vertex is the exception to the lowering. Relative to $\gamma_\mu$ its correction has the factor $(-ig)^2=-g^2$, and the two massless propagators supply another minus sign:

$$
-g^2\!\int\!\frac{d^4k}{(2\pi)^4}\frac{\gamma_aS\gamma_\mu S\gamma_a}{k^2}
\to g^2\!\int\!\frac{d^4k}{(2\pi)^4}\frac{\gamma_a\not k\gamma_\mu\not k\gamma_a}{k^6}.
$$

Here $\not k\gamma_\mu\not k=2k_\mu\not k-k^2\gamma_\mu$ averages to $-k^2\gamma_\mu/2$, and the outer matrices multiply this by $-2$. The result is $(\alpha/4\pi)\ln\Lambda^2\,\gamma_\mu$. The degree stays $0$, since $\gamma_\mu$ is the allowed coupling itself. The coefficient, however, is that of Feynman gauge: if the photon line is $[\delta_{\mu\nu}-(1-\xi)k_\mu k_\nu/k^2]/k^2$, the one-loop logarithm is multiplied by $\xi$, and it vanishes in Landau gauge, $\xi=0$. But $\partial_\mu S=-iS\gamma_\mu S$ shows that at zero photon momentum the correction equals $-i\,\partial\Sigma/\partial p_\mu$. This Ward identity makes the vertex and electron-field factors equal, $Z_1=Z_2$, so their logarithms cancel in the charge. The photon self-energy then renormalizes the charge, and two measured constants, mass and charge, suffice as physical inputs.

The mass shift shows what the lowering is worth. To first order it is $\Sigma$ evaluated at $i\not p=-\kappa$, with $p=(0,0,0,i\kappa)$. With $p$ routed through the electron line, the rotation to Euclidean $k$ crosses no pole. Write $k_4=kc$, $c=\cos\theta$. The part of $\not k$ perpendicular to $p$ averages out, and the parallel part is $(k\cdot p/p^2)\not p=-(ikc/\kappa)\not p$. The numerator becomes $2\kappa+2ikc$ and the bracket in the denominator $k^2+2i\kappa kc$. Multiplying by the complex conjugate of the latter and dropping terms odd in $c$ gives

$$
\frac{2\kappa+2ikc}{k^2+2i\kappa kc}\to\frac{\kappa(2+4c^2)}{k^2+4\kappa^2c^2}.
$$

With $d^4k=4\pi\sin^2\theta\,d\theta\,k^3dk$ and a sharp cutoff on the photon momentum,

$$
\delta\kappa=\frac{g^2\kappa}{4\pi^3}\int_0^\pi\!d\theta\,\sin^2\theta\,(2+4c^2)
\int_0^\Lambda\!\frac{k\,dk}{k^2+4\kappa^2c^2}.
$$

For $\Lambda\gg\kappa$ the inner integral is $\frac12[\ln(\Lambda^2/\kappa^2)-\ln4c^2]$. The angular weight is $\frac32-\cos2\theta-\frac12\cos4\theta$, with integral $3\pi/2$. Since $4c^2=|1+e^{2i\theta}|^2$, the series $\ln4c^2=2\cos2\theta-\cos4\theta+\cdots$ gives a weighted integral $-\pi+\pi/4=-3\pi/4$. Therefore

$$
\frac{\delta m}{m}=\frac{3\alpha}{4\pi}\left[\ln\frac{\Lambda^2}{\kappa^2}+\frac12\right].
$$

The constant depends on how the cutoff is imposed: multiplying the photon line by $\Lambda^2/(k^2+\Lambda^2)$ also gives $\frac12$, but multiplying it by $\Lambda^4/(k^2+\Lambda^2)^2$ gives $-\frac12$. The one-loop result requires $\alpha\ln(\Lambda^2/\kappa^2)/\pi\ll1$.

For the electron, $mc^2=0.510999$ MeV and $\alpha=0.0072974$, so $3\alpha/4\pi=0.0017421$. At $\hbar c\Lambda=10^3$ MeV the logarithm is $15.158$, and

$$
\delta m\,c^2=0.0017421\times15.658\times0.510999\ \text{MeV}=0.01394\ \text{MeV}.
$$

At $10^6$ MeV the logarithm is $28.974$ and the shift is $0.02624$ MeV, or $5.1\%$ of the mass. Direct integration in the numerical check gives the same values. A thousandfold larger cutoff multiplies the shift by $1.88$, whereas the naive linear size $\alpha\hbar c\Lambda$ rises from $7.3$ to $7297$ MeV and the chirality-breaking shift from $1.61$ to $1610$ MeV. The logarithm in the photon self-energy, $(\alpha/3\pi)\ln(\Lambda^2/\kappa^2)$, grows from $0.0117$ to $0.0224$. A regulator that breaks chirality or gauge invariance can thus, as the two examples above show, force large subtractions that the symmetric theory does not need.

## Computed values

```
Superficial degree D measured by rescaling random diagrams
E_e=0 E_gamma=0: D=4  diagrams=53
E_e=0 E_gamma=1: D=3  diagrams=72
E_e=0 E_gamma=2: D=2  diagrams=41
E_e=0 E_gamma=3: D=1  diagrams=29
E_e=0 E_gamma=4: D=0  diagrams=20
E_e=2 E_gamma=0: D=1  diagrams=26
E_e=2 E_gamma=1: D=0  diagrams=10
all diagrams tested, incl. D<0: 269
3 photons: |sum of orientations|/|one| = 2e-16
2 photons, q=0, cutoff = 1e+04 kappa, loop/g^2 in kappa^2:
  sharp cutoff 1.2665e+06, Pauli-Villars 5.0e-06
  regulator masses/m [10. 20.], weights [-1.33  0.33]
  coefficient of ln(cutoff^2), unit alpha/pi: 0.33333
4 photons (polarizations 1,1,2,2), ln(cutoff^2) coefficients
  per ordering, unit g^4/(16 pi^2): 1.3333 1.3333 -2.6667 1.3333 -2.6667 1.3333
  |sum of six orderings| = 9e-16
  |sum|/|largest ordering|: q^2 term 1e-15, q^4 term 5.3e-01
Coefficients of ln(cutoff^2), unit alpha/(4 pi):
  self-energy: kappa term 4.0000, i pslash term 1.0000
  vertex: gamma_mu term 1.0000
chirality-breaking shift/(alpha*cutoff/pi) = 0.69315
alpha = 0.0072974, m c^2 = 0.510999 MeV, 1/kappa = 0.38616 pm
hbar c cutoff = 1e+03 MeV: ln(cutoff^2/kappa^2) = 15.1583
  delta m c^2: integral 0.013939, formula 0.013939 MeV
  delta m/m = 0.02728
  naive linear size alpha*hbar*c*cutoff = 7.297 MeV
  chirality-breaking shift = 1.61 MeV
  (alpha/3pi) ln(cutoff^2/kappa^2) = 0.01174
hbar c cutoff = 1e+06 MeV: ln(cutoff^2/kappa^2) = 28.9738
  delta m c^2: integral 0.026238, formula 0.026238 MeV
  delta m/m = 0.05135
  naive linear size alpha*hbar*c*cutoff = 7297 MeV
  chirality-breaking shift = 1610 MeV
  (alpha/3pi) ln(cutoff^2/kappa^2) = 0.02243
thousandfold cutoff: shift grows by factor 1.8823
```
